# Zeeman Effect and Hyperfine Splitting in Ground-State Positronium: a program that tests the result

```python
# Ground-state positronium in a magnetic field B, Hartree atomic units, lowest order in alpha.
# H = D (s_e.s_p + 3/4) + (B/2).(g_e s_e - g_p s_p), D = triplet-singlet interval.
# Claims for g_e = g_p = g, b = g B/2, x = 2 b/D:
#   levels D, D (m = +-1) and (D/2)(1 +- sqrt(1+x^2)) (m = 0); no term linear in B;
#   upper m=0 state cos(t)|T0> + sin(t)|S>, tan(2t) = x;
#   D = alpha^2/3 (magnetic contact) + alpha^2/4 (virtual annihilation);
#   orbital B.L term has coefficient (1/m_e - 1/m_p)/2; diamagnetic shift 2 B^2.
import numpy as np
import sympy as sp
import scipy.constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import simpson

pc = sc.physical_constants
alpha = sc.alpha
tesla = 1.0 / pc['atomic unit of mag. flux density'][0]
GHz = pc['hartree-hertz relationship'][0] / 1e9
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
I2 = np.eye(2)

# ---- orbital Hamiltonian: two-particle operator against the reduced form
x, y, z = sp.symbols('x y z', real=True)
r1 = sp.Matrix(sp.symbols('x1 y1 z1', real=True))
r2 = sp.Matrix(sp.symbols('x2 y2 z2', real=True))
Bv = sp.Matrix([0, 0, sp.Rational(7, 10)])
K = sp.Matrix([sp.Rational(1, 3), -sp.Rational(2, 5), sp.Rational(1, 7)])
phi = x + 2*sp.I*y + x*y*z + x**2*y
rv = sp.Matrix([x, y, z])
point = dict(zip(list(r1) + list(r2), [0.3, -0.8, 0.5, 1.1, 0.4, -0.6]))
rel = {x: 0.3 - 1.1, y: -0.8 - 0.4, z: 0.5 + 0.6}
def orbital_coefficient(m1, m2):
    M = m1 + m2
    mu = sp.Rational(m1*m2, M)
    r, R = r1 - r2, (m1*r1 + m2*r2)/M
    ph = sp.exp(sp.I*(K + Bv.cross(r)/2).dot(R))
    psi = ph*phi.subs({x: r[0], y: r[1], z: r[2]}, simultaneous=True)
    tot = 0
    for rr, sgn, m in ((r1, 1, m1), (r2, -1, m2)):
        A = Bv.cross(rr)/2
        for i in range(3):
            f = -sp.I*sp.diff(psi, rr[i]) + sgn*A[i]*psi
            tot += (-sp.I*sp.diff(f, rr[i]) + sgn*A[i]*f)/(2*m)
    lhs = complex(tot.subs(point).evalf())/complex(ph.subs(point).evalf())
    Br = Bv.cross(rv)
    rest = (-sum(sp.diff(phi, q, 2) for q in rv)/(2*mu)
            + (K.dot(K)/(2*M) + K.dot(Br)/M + Br.dot(Br)/(8*mu))*phi)
    BL = -sp.I*Bv[2]*(x*sp.diff(phi, y) - y*sp.diff(phi, x))
    return (lhs - complex(rest.subs(rel).evalf()))/complex(BL.subs(rel).evalf())
c_eq, c_un = orbital_coefficient(1, 1), orbital_coefficient(1, 3)
assert abs(c_eq) < 1e-10 and abs(c_un - (1 - 1/3)/2) < 1e-10

# ---- radial ground state of -d2/dr2 - 1/r by finite differences (error ~ h^2)
h = 0.005
r = h*np.arange(1, 12001)
w, v = eigh_tridiagonal(2/h**2 - 1/r, -np.ones(len(r) - 1)/h**2, select='i', select_range=(0, 0))
u = v[:, 0]/np.sqrt(h)
rho0 = (2*u[0]/r[0] - u[1]/r[1])**2/(4*np.pi)
r2mean = h*np.sum(u**2*r**2)
assert abs(w[0] + 0.25) < 1e-5
assert abs(rho0*8*np.pi - 1) < 1e-4 and abs(r2mean/12 - 1) < 1e-4
dia_coef = (2/3)*r2mean/4
assert abs(dia_coef - 2) < 2e-4

# ---- mean field of a smeared unit dipole over the 1S density, smearing -> 0
e = sp.symbols('e', positive=True)
den = (x**2 + y**2 + z**2 + e**2)**sp.Rational(3, 2)
Bz = sp.lambdify((x, y, z, e), sp.diff(x/den, x) - sp.diff(-y/den, y), 'numpy')
ct, wt = np.polynomial.legendre.leggauss(8)
def mean_field(eps):
    t = np.linspace(np.log(1e-4*eps), np.log(80.0), 4001)
    rr = np.exp(t)
    ang = Bz(np.outer(rr, np.sqrt(1 - ct**2)), 0.0, np.outer(rr, ct), eps) @ wt
    return simpson(2*np.pi*ang*rr**3*np.exp(-rr)/(8*np.pi), x=t)
bz = 2*mean_field(5e-5) - mean_field(1e-4)
assert abs(bz/((8*np.pi/3)/(8*np.pi)) - 1) < 1e-5
se = [np.kron(s/2, I2) for s in sig]
sq = [np.kron(I2, s/2) for s in sig]
dot = sum(a @ b_ for a, b_ in zip(se, sq))
ev = np.linalg.eigvalsh(alpha**2*bz*dot)
D_F_num = ev[-1] - ev[0]
assert abs(D_F_num/(alpha**2/3) - 1) < 1e-5

# ---- virtual annihilation: Dirac modes at rest + three field oscillators, m c^2 = 1
low = np.array([[0., 1.], [0., 0.]])
def kron_all(ms):
    out = np.eye(1)
    for m in ms:
        out = np.kron(out, m)
    return out
cs = [kron_all([sig[2].real]*k + [low] + [I2]*(3 - k)) for k in range(4)]
keep = np.where(abs(np.diag(sum(c.T @ c for c in cs)) - 2) < 1e-9)[0]
def bil(Mx):
    full = sum(Mx[a, b_]*cs[a].T @ cs[b_] for a in range(4) for b_ in range(4))
    return full[np.ix_(keep, keep)]
H0 = bil(np.kron(sig[2], I2)) + 2*np.eye(6)
cur = [bil(np.kron(sig[0], s)) for s in sig]
S2 = sum(bil(np.kron(I2, s/2)) @ bil(np.kron(I2, s/2)) for s in sig)
d0 = np.diag(H0).real
vac = np.diag((abs(d0) < 1e-9)*1.0)
pair = np.where(abs(d0 - 2) < 1e-9)[0]
G = sum(j @ vac @ j for j in cur)[np.ix_(pair, pair)]
assert np.allclose(G, S2[np.ix_(pair, pair)])
a1 = np.diag([1.0, np.sqrt(2.0)], 1)
I3 = np.eye(3)
osc = [kron_all([a1 if k == i else I3 for k in range(3)]) for i in range(3)]
def split(om, lam=1e-3):
    H = np.kron(H0, np.eye(27)) + om*np.kron(np.eye(6), sum(a.T @ a for a in osc))
    H = H + lam*sum(np.kron(j, a + a.T) for j, a in zip(cur, osc))
    E, V = np.linalg.eigh(H)
    sel = np.where(abs(E - 2) < 1e-3)[0]
    assert len(sel) == 4
    s2 = np.array([(V[:, k].conj() @ np.kron(S2, np.eye(27)) @ V[:, k]).real for k in sel])
    assert np.sum(s2 > 1) == 3
    return (E[sel][s2 > 1].mean() - E[sel][s2 < 1][0])/lam**2
for om in (0.05, 0.3, 2.5):      # tolerance: fourth-order terms in lam
    assert abs(split(om)/(2*(1/(2 - om) - 1/(2 + om))) - 1) < 1e-3
assert split(0.3) > 0 > split(2.5)
kernel = split(0.05)/(2*0.05)    # offset from the limit is om^2/4 ~ 6e-4
D_A_num = 4*np.pi*alpha**2*kernel*rho0
assert abs(D_A_num/(alpha**2/4) - 1) < 2e-3
D = 7*alpha**2/12
assert abs((D_F_num + D_A_num)/D - 1) < 1e-3

# ---- spin Hamiltonian
def Hspin(Bvec, ge=2.0, gp=2.0):
    return D*(dot + 0.75*np.eye(4)) + sum(0.5*Bvec[i]*(ge*se[i] - gp*sq[i]) for i in range(3))
T0 = np.array([0, 1, 1, 0])/np.sqrt(2)
S0 = np.array([0, 1, -1, 0])/np.sqrt(2)
PS = np.outer(S0, S0)
PT = np.eye(4) - PS
P = np.eye(4)[[0, 2, 1, 3]]
for i in range(3):
    Zi = se[i] - sq[i]
    assert np.allclose(PT @ Zi @ PT, 0) and np.allclose(PS @ Zi @ PS, 0)
    assert np.allclose(P @ Zi @ P, -Zi)
assert np.allclose(P @ dot @ P, dot) and np.allclose((se[2] - sq[2]) @ S0, T0)
rng = np.random.default_rng(1)
for BT in (0.1, 1.0, 5.0, 50.0):
    B = BT*tesla
    X = 2*B/D
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    ref = np.array([(1 - np.sqrt(1 + X*X))/2, 1, 1, (1 + np.sqrt(1 + X*X))/2])*D
    for sgn in (1, -1):
        assert np.allclose(np.linalg.eigvalsh(Hspin(sgn*B*n)), ref, rtol=0, atol=1e-12*D)
    E, V = np.linalg.eigh(Hspin([0, 0, B]))
    ratio = ((S0 @ V[:, 3])/(T0 @ V[:, 3])).real
    assert abs(ratio - X/(1 + np.sqrt(1 + X*X))) < 1e-10
    assert abs(ratio - np.tan(0.5*np.arctan(X))) < 1e-10
    assert abs(abs(S0 @ V[:, 3])**2 - 0.5*(1 - 1/np.sqrt(1 + X*X))) < 1e-10
dB = 1e-6*D
E0 = np.linalg.eigvalsh(Hspin([0, 0, 0]))
slope = (np.linalg.eigvalsh(Hspin([0, 0, dB])) - E0)/dB
slope_un = (np.linalg.eigvalsh(Hspin([0, 0, dB], 2.0, 1.0)) - E0)/dB
assert np.max(abs(slope)) < 1e-5          # leftover is dB/D
assert np.allclose(slope_un, [0, -0.25, 0, 0.25], atol=1e-5)
bs = sp.symbols('b', positive=True)
up = max(sp.Matrix([[1, bs], [bs, 0]]).eigenvals(), key=lambda q: q.subs(bs, 0.1))
assert sp.expand(sp.series(up, bs, 0, 6).removeO() - (1 + (2*bs)**2/4 - (2*bs)**4/16)) == 0
Eh = np.linalg.eigvalsh(Hspin([0, 0, 50*D]))/D
assert abs(Eh[3] - (0.5 + 50 + 1/400)) < 1e-6 and abs(Eh[0] - (0.5 - 50 - 1/400)) < 1e-6
xT = 24*tesla/(7*alpha**2)
xT_SI = 2*2*pc['Bohr magneton'][0]/(7/12*alpha**4*sc.m_e*sc.c**2)
assert abs(xT/xT_SI - 1) < 1e-8

# ---- worked example
print(f"alpha = {alpha:.9f}; alpha^2 = {alpha**2:.6e}; alpha/pi = {alpha/np.pi:.5f}")
print(f"1 T = {tesla:.6e} a.u.; 1 hartree = {GHz:.6e} GHz")
print(f"B.L coefficient, masses 1,1: {abs(c_eq):.1e}; masses 1,3: {c_un.real:.6f} a.u.")
print(f"grid: E = {w[0]:.6f} hartree; <r^2> = {r2mean:.4f} bohr^2")
print(f"|psi(0)|^2: grid {rho0:.6f}, formula {1/(8*np.pi):.6f} bohr^-3")
print(f"mean unit-dipole field / alpha^2 = {bz:.6f} a.u.")
print(f"eigenvalues of sum j|0><0|j: {np.round(np.linalg.eigvalsh(G), 6) + 0.0}")
for om in (0.05, 0.3, 2.5):
    print(f"model om = {om} mc^2: (E_T-E_S)/lam^2 = {split(om):.5f}, formula {4*om/(4-om*om):.5f} /mc^2")
print(f"D_F = {alpha**2/3:.5e} hartree (numerical {D_F_num:.5e})")
print(f"D_A = {alpha**2/4:.5e} hartree (numerical, om = 0.05: {D_A_num:.5e})")
print(f"D = {D:.5e} hartree = {D*GHz:.3f} GHz")
print(f"x/B = {2/D:.5e} per a.u. = {xT:.5f} per T")
print(f"0.275 per T lies above this by {100*(0.275/xT - 1):.2f} %")
gfree = abs(pc['electron g factor'][0])
print(f"free g = {gfree:.6f} in Zeeman term only: x/B = {xT*gfree/2:.5f} per T")
print(f"field for x = 1: {1/xT:.4f} T")
print(f"largest slope dE/dB at x = {2*dB/D:.0e}: {np.max(abs(slope)):.1e} a.u.")
print(f"g_e=2, g_p=1: slopes of m=-1,+1 = {slope_un[1]:.4f}, {slope_un[3]:.4f} a.u.")
B = tesla
X = 2*B/D
dl = 0.5*D*(np.sqrt(1 + X*X) - 1)
print(f"1 T: b = {B:.5e} hartree; x = {X:.5f}; sqrt(1+x^2) = {np.sqrt(1+X*X):.6f}")
print(f"1 T: shift = {dl:.5e} hartree = {dl*GHz:.4f} GHz")
print(f"1 T: D x^2/4 = {D*X*X/4:.5e}, D x^4/16 = {D*X**4/16:.4e} hartree")
print(f"1 T: two-term series = {D*(X*X/4 - X**4/16):.5e} hartree")
print(f"1 T: E+ = {D+dl:.5e}, E- = {-dl:.5e} hartree")
th = 0.5*np.arctan(X)
print(f"1 T: theta = {th:.5f} rad; tan = {np.tan(th):.5f}; sin^2 = {np.sin(th)**2:.5f}")
print(f"1 T: diamagnetic 2B^2 = {2*B*B:.4e} hartree; ratio to shift = {2*B*B/dl:.2e}")
print("B(T)  x  shift(hartree)  shift/D  x^2/4  sin^2(theta)")
for BT in (0.1, 0.5, 1.0, 2.0, 5.0, 20.0):
    X = xT*BT
    s = np.sqrt(1 + X*X)
    print(f"{BT:5.1f} {X:.5f} {0.5*D*(s-1):.4e} {0.5*(s-1):.6f} {X*X/4:.6f} {0.5*(1-1/s):.6f}")
print("verified")
```

Running it gives:

```
alpha = 0.007297353; alpha^2 = 5.325135e-05; alpha/pi = 0.00232
1 T = 4.254382e-06 a.u.; 1 hartree = 6.579684e+06 GHz
B.L coefficient, masses 1,1: 3.6e-16; masses 1,3: 0.333333 a.u.
grid: E = -0.250000 hartree; <r^2> = 12.0000 bohr^2
|psi(0)|^2: grid 0.039788, formula 0.039789 bohr^-3
mean unit-dipole field / alpha^2 = 0.333333 a.u.
eigenvalues of sum j|0><0|j: [0. 2. 2. 2.]
model om = 0.05 mc^2: (E_T-E_S)/lam^2 = 0.05003, formula 0.05003 /mc^2
model om = 0.3 mc^2: (E_T-E_S)/lam^2 = 0.30690, formula 0.30691 /mc^2
model om = 2.5 mc^2: (E_T-E_S)/lam^2 = -4.44442, formula -4.44444 /mc^2
D_F = 1.77505e-05 hartree (numerical 1.77505e-05)
D_A = 1.33128e-05 hartree (numerical, om = 0.05: 1.33209e-05)
D = 3.10633e-05 hartree = 204.387 GHz
x/B = 6.43847e+04 per a.u. = 0.27392 per T
0.275 per T lies above this by 0.40 %
free g = 2.002319 in Zeeman term only: x/B = 0.27423 per T
field for x = 1: 3.6507 T
largest slope dE/dB at x = 2e-06: 1.0e-06 a.u.
g_e=2, g_p=1: slopes of m=-1,+1 = -0.2500, 0.2500 a.u.
1 T: b = 4.25438e-06 hartree; x = 0.27392; sqrt(1+x^2) = 1.036837
1 T: shift = 5.72136e-07 hartree = 3.7645 GHz
1 T: D x^2/4 = 5.82674e-07, D x^4/16 = 1.0930e-08 hartree
1 T: two-term series = 5.71744e-07 hartree
1 T: E+ = 3.16354e-05, E- = -5.72136e-07 hartree
1 T: theta = 0.13368 rad; tan = 0.13448; sin^2 = 0.01776
1 T: diamagnetic 2B^2 = 3.6200e-11 hartree; ratio to shift = 6.33e-05
B(T)  x  shift(hartree)  shift/D  x^2/4  sin^2(theta)
  0.1 0.02739 5.8256e-09 0.000188 0.000188 0.000187
  0.5 0.13696 1.4499e-07 0.004668 0.004689 0.004624
  1.0 0.27392 5.7214e-07 0.018418 0.018758 0.017764
  2.0 0.54783 2.1780e-06 0.070114 0.075031 0.061492
  5.0 1.36959 1.0807e-05 0.347904 0.468941 0.205155
 20.0 5.47834 7.0962e-05 2.284431 7.503054 0.410215
verified
```
